# Largest rectangle in a parabolic exposure–defocus region

I want the axis-parallel rectangle of greatest area that fits between two parallel parabolic CD limits, where CD is the printed linewidth. Its width is a depth of focus and its height an exposure latitude. I first fix the coordinates, then find the tallest rectangle for each depth, and then maximise the area.

## 1. Premises and conventions

Let $E>0$ be the exposure dose and $z$ the defocus, measured from the plane about which the CD limits are symmetric. I use the natural logarithm of the dose,

$$u=\ln\frac{E}{E_0},$$

with a reference dose $E_0$ that I choose below.

**Premise 1.** The linewidth $w$ depends on dose and defocus through one combination,

$$w=W(v),\qquad v=u-kz^2,$$

where $W$ is continuous and strictly decreasing and $k$ is a constant with the dimension of an inverse length squared. More dose therefore makes the line narrower.

**Premise 2.** A print is accepted if $w_{\min}\le w\le w_{\max}$, and both limits lie in the range of $W$.

Since $W$ is strictly decreasing, each limit belongs to one value of $v$. Let $W(v_-)=w_{\max}$ and $W(v_+)=w_{\min}$, so that $v_-<v_+$. Define

$$L=v_+-v_->0.$$

Changing $E_0$ adds the same constant to both $v_-$ and $v_+$. I use this freedom to set $v_-=-L/2$ and $v_+=L/2$. Then $E_0$ is the geometric mean of the two limiting doses at $z=0$.

The accepted region is

$$-\frac L2+kz^2\;\le\;u\;\le\;\frac L2+kz^2. \tag{1}$$

Its boundaries are two parabolas with the same curvature. Their vertical separation is $L$ at every $z$. Everything up to the illustration needs (1) and no further detail of $W$.

**Meaning of the two window sizes.** For a rectangle in the $(z,u)$ plane I write

- $D=\mathrm{DOF}$ for the full width in defocus, so a centred rectangle covers $-D/2\le z\le D/2$;
- $H=\mathrm{EL}$ for the full height in $u$, so $H=\ln(E_t/E_b)$ for top dose $E_t$ and bottom dose $E_b$.

The area is $A=DH$. Because $H$ is dimensionless, $A$ has the dimension of a length. The rectangle includes its edges, and they may touch the parabolas.

## 2. The tallest rectangle over a given focus interval

I take $k>0$ first. Let the focus interval have centre $q$ and width $D$:

$$q-\frac D2\le z\le q+\frac D2 .$$

Let the dose interval be $u_b\le u\le u_t$. The rectangle lies inside (1) exactly when its top edge is nowhere above the upper parabola and its bottom edge is nowhere below the lower one. With $m$ and $M$ for the smallest and the largest value of $z^2$ on the focus interval, these two conditions are

$$u_t\le\frac L2+km,\qquad u_b\ge-\frac L2+kM .$$

They are also sufficient. Any point of the rectangle has $u\le u_t\le L/2+km\le L/2+kz^2$, and the lower bound follows in the same way.

The tallest rectangle uses both equalities, which gives

$$H=L-k(M-m), \tag{2}$$

provided that the right-hand side is positive. The height is thus the separation of the parabolas minus the rise of one parabola over the focus interval.

## 3. Why the rectangle is centred

I now hold $D$ fixed and vary $q$. There are two cases.

**The interval contains $z=0$**, so $|q|\le D/2$. Then $m=0$, and the end farther from zero gives $M=(D/2+|q|)^2$. Equation (2) becomes

$$H=L-k\left(\frac D2+|q|\right)^2. \tag{3}$$

This is greatest at $q=0$, and any other $q$ in this case gives a smaller height.

**The interval does not contain $z=0$**, so $|q|>D/2$. Then

$$M-m=\left(|q|+\frac D2\right)^2-\left(|q|-\frac D2\right)^2=2|q|D>D^2 .$$

The loss $k(M-m)$ exceeds $kD^2$, which is more than the loss $kD^2/4$ of the centred interval.

So for every width $D$ the centred interval gives the tallest rectangle. Centring is a result here and need not be imposed. The trade-off between latitude and depth is

$$\boxed{H=L-\frac{kD^2}{4}},\qquad 0<D<D_0,\qquad D_0=2\sqrt{\frac Lk}. \tag{4}$$

At $D=D_0$ the height has fallen to zero. The factor $1/4$ comes from the half-width: the bottom edge meets the lower parabola at $z=\pm D/2$, where that parabola has risen by $k(D/2)^2$.

## 4. Negative curvature

Let $k<0$ and put $u'=-u$. Multiplying (1) by $-1$ and exchanging its ends gives

$$-\frac L2+|k|z^2\le u'\le\frac L2+|k|z^2 .$$

This is the region already treated, with $|k|$ in place of $k$. The reflection turns rectangles into rectangles of the same $D$ and $H$. Hence, for either sign,

$$H=L-\frac{|k|D^2}{4}. \tag{5}$$

For $k=0$ the height is $L$ at any depth, so the area has no upper bound. I exclude that case and assume $k\ne0$ from here on, with $D_0=2\sqrt{L/|k|}$.

## 5. Maximising the area

From (5),

$$A(D)=D\left(L-\frac{|k|D^2}{4}\right)=LD-\frac{|k|D^3}{4}. \tag{6}$$

The derivative is

$$\frac{dA}{dD}=L-\frac{3|k|D^2}{4}.$$

It vanishes at one positive depth,

$$\boxed{D_*=2\sqrt{\frac{L}{3|k|}}}. \tag{7}$$

Here $|k|D_*^2/4=L/3$. Inserting this in (5) gives

$$\boxed{H_*=L-\frac L3=\frac{2L}{3}}. \tag{8}$$

The greatest area is the product,

$$A_*=D_*H_*=\frac{4L}{3}\sqrt{\frac{L}{3|k|}}. \tag{9}$$

To show that this is the global maximum, I eliminate $L$ with $L=3|k|D_*^2/4$. Then

$$A(D)=\frac{|k|}{4}\left(3D_*^2D-D^3\right),\qquad A_*=\frac{|k|}{4}\,2D_*^3,$$

and the difference factorises:

$$A_*-A(D)=\frac{|k|}{4}\left(D^3-3D_*^2D+2D_*^3\right)=\frac{|k|}{4}(D-D_*)^2(D+2D_*). \tag{10}$$

For $D>0$ the right-hand side is never negative, and it is zero at $D=D_*$ alone. Together with section 3, this proves that no axis-parallel rectangle in the region, centred or not, has an area above $A_*$.

## 6. A second route without derivatives

I check the result by using the height as the variable. From (5), $D^2=4(L-H)/|k|$, so

$$A^2=D^2H^2=\frac{4}{|k|}(L-H)H^2=\frac{16}{|k|}\,(L-H)\cdot\frac H2\cdot\frac H2 .$$

For $0<H<L$ the last three factors are positive, and their sum is $L$. The inequality between the arithmetic and geometric means bounds their product by $(L/3)^3$. Therefore

$$A^2\le\frac{16L^3}{27|k|},$$

with equality when $L-H=H/2$, that is, when $H=2L/3$. The square root of the bound is (9), so the two routes agree.

## 7. What the optimum says

**The balance of relative changes.** Along the trade-off curve,

$$\frac{d\ln H}{d\ln D}=-\frac{|k|D^2}{2H}=-\frac{2(L-H)}{H}.$$

At $H=2L/3$ this equals $-1$. To first order, a small relative gain in depth costs the same relative amount of latitude, so their product is stationary.

**The position on the curve.** Dividing (7) by $D_0$ gives $D_*/D_0=1/\sqrt3$. The area under the whole curve (5) is

$$\int_0^{D_0}\left(L-\frac{|k|D^2}{4}\right)dD=\frac23LD_0 .$$

The best rectangle has $A_*=\frac23LD_*$. The ratio of the two areas is therefore also $1/\sqrt3$, for any $L$ and $k$.

**Scaling.** Equations (7) to (9) give $H_*\propto L$, $D_*\propto\sqrt{L/|k|}$ and $A_*\propto L^{3/2}|k|^{-1/2}$. Doubling $|k|$ at fixed $L$ leaves the optimal latitude unchanged and divides the optimal depth by $\sqrt2$. Doubling $L$ at fixed $k$ doubles the latitude and multiplies the depth by $\sqrt2$.

**Departure from the optimum.** Put $D=(1+\delta)D_*$ with $-1<\delta<\sqrt3-1$, so that $0<D<D_0$. Dividing (10) by $A_*=|k|D_*^3/2$ gives

$$\frac{A}{A_*}=1-\frac32\delta^2-\frac12\delta^3. \tag{11}$$

There is no linear term. For equal $|\delta|$, the deeper rectangle loses more area than the shallower one because of the cubic term.

**A prescribed depth or latitude.** If a required depth $D_r<D_0$ is fixed in advance, the best latitude is $L-|k|D_r^2/4$. If a required latitude $H_r<L$ is fixed instead, the greatest depth is $2\sqrt{(L-H_r)/|k|}$. Equations (7) and (8) answer the different question in which the product $DH$ is the figure of merit.

## 8. Where the dose window sits

For $k>0$ the top edge touches the upper parabola at $z=0$, so $u_t=L/2$. The bottom edge is

$$u_b=-\frac L2+\frac{kD_*^2}{4}=-\frac L2+\frac L3=-\frac L6 .$$

The centre of the dose interval, in the logarithmic coordinate, is

$$u_c=\frac12\left(\frac L2-\frac L6\right)=\frac L6. \tag{12}$$

So the central dose is $E_c=E_0e^{L/6}$, which lies above $E_0$. For $k<0$ the reflection of section 4 gives $u_c=-L/6$. For $k>0$ the shift arises because the parabola cuts the rectangle from one side: raising the lower limit at the ends of the focus range moves the middle of the remaining interval.

## 9. Logarithmic and percentage latitude

The height $H$ is a difference of logarithms. A latitude relative to the arithmetic mean dose is

$$P=\frac{E_t-E_b}{(E_t+E_b)/2}=2\,\frac{e^H-1}{e^H+1}=2\tanh\frac H2. \tag{13}$$

If I maximise $DP$ in place of $DH$, the optimum moves. For each $D$ the tallest rectangle is still the centred one, because $P$ increases with $H$. With $dP/dH=1/\cosh^2(H/2)$ and $dH/dD=-|k|D/2$, the condition $d(DP)/dD=0$ reads

$$2\tanh\frac H2=\frac{|k|D^2}{2\cosh^2(H/2)} .$$

I multiply by $\cosh^2(H/2)$. The left side becomes $2\sinh(H/2)\cosh(H/2)=\sinh H$. On the right, $|k|D^2/2=2(L-H)$ by (5). Hence

$$\sinh H=2(L-H). \tag{14}$$

On $0<H<L$ the left side increases from zero and the right side decreases to zero, so there is one root. The product $DP$ vanishes at both ends of the curve and is positive between them, so the root is its maximum. Since $\sinh H>H$ for $H>0$, equation (14) implies $H<2(L-H)$, or $H<2L/3$. The percentage measure thus selects a different rectangle, with less height and more depth. The result $H_*=2L/3$ belongs to the logarithmic measure.

## 10. Illustration: a model of EUV lines

I take a model of 18 nm lines printed by EUV exposure, with an assumed separation $L=$ 0.20 and an assumed curvature $k=$ 20 $\mu\mathrm{m}^{-2}$. The numbers below are results of this model.

**The best rectangle.** Equations (7) to (9) give

- depth of focus $D_*=$ 115 nm, or ± 57.7 nm about best focus;
- logarithmic exposure latitude $H_*=$ 0.133;
- area $A_*=$ 15.4 nm.

The trade-off curve reaches zero latitude at $D_0=$ 200 nm.

**The doses.** The window runs from 0.967 $E_0$ to 1.11 $E_0$. Its logarithmic centre lies at 1.03 $E_0$. By (13) the latitude relative to the arithmetic mean dose is 13.3 %. Maximising $DP$ by (14) instead would give $H=$ 0.13320 and $D=$ 115.58 nm, against 0.13333 and 115.47 nm for the logarithmic measure.

**Linewidths at the edges.** To see the CD limits at work I add an assumed linear law,

$$w=w_0\left[1-a\,(u-kz^2)\right],$$

with target $w_0=$ 18 nm and an assumed tolerance of $\pm\tau$, where $\tau=$ 10 %. The limits $w_0(1\pm\tau)$ lie at $v=\mp\tau/a$, so $L=2\tau/a$ and $a=2\tau/L=$ 1. The linewidths are then:

| Position in the window | Linewidth (nm) |
|---|---|
| best focus, top dose | 16.2 |
| best focus, bottom dose | 18.6 |
| either end of focus, top dose | 17.4 |
| either end of focus, bottom dose | 19.8 |

The first entry is the lower CD limit and the last is the upper one. The other two lie between them. This matches the geometry: the rectangle touches the upper parabola at the middle of its top edge and the lower parabola at its two bottom corners. At the central dose and best focus the line is 17.4 nm wide, which is below target because of the dose shift (12).

**A different depth.** A rectangle deeper than the optimum by 20 % has $D=$ 139 nm and $H=$ 0.104. By (11) it keeps 93.6 % of the greatest area. One shallower by the same percentage keeps 94.4 %.

**A focus offset.** Let the focus interval keep the width $D_*$ but have its centre displaced by an assumed 10 nm. This is less than $D_*/2$, so (3) applies. The latitude falls from 0.133 to 0.108, even when the bottom dose is readjusted to the new limit. Relative to the centred window the loss is $k(D_*|q|+q^2)=$ 0.0251, which contains a term linear in the offset.

For this model, the largest centred window therefore combines a logarithmic latitude of 0.133 with a full depth of focus of 115 nm.